**Ewald force on point ions in a neutralizing background: displaced CsCl cell**

For charges Z_i at τ_i in a periodic cell of volume Ω with uniform background −Q/Ω (Q = ΣZ_i), the force is the sum of a real-space series over lattice vectors L with kernel erfc(ηr)/r² + (2η/√π)e^{−η²r²}/r and a reciprocal series (4πZ_i/Ω)Σ_{G≠0} G e^{−G²/4η²}G^{−2} Σ_j Z_j sin G·(τ_i−τ_j), in Hartree atomic units, with η the splitting parameter. The program asserts the splitting identities symbolically and by quadrature, and for a charged triclinic three-ion cell it asserts agreement with finite differences of the energy, independence of η, zero total force, the divergence −4πZ_i(Q−Z_i)/Ω and the Poisson summation of a Gaussian. For a CsCl-structure cell (a = 8 bohr, Z = 9 and 7, displacement u = (0.4, 0.2, 0.1) bohr) it asserts agreement of force and energy with bare Coulomb block sums plus a uniformly charged cube, the cancellation of the η-derivatives, the harmonic constant 4πZ₁Z₂/3Ω and the cubic term c₄∇K₄, where K₄ = x⁴+y⁴+z⁴−(3/5)u⁴. For charges ±1 it asserts that the force on ion 1 of the central cell of a cube-shaped cluster differs from the Ewald force by −(4π/3Ω)Z₁M, with M the cell dipole, and for fixed cutoffs that the balanced η has the smallest error of five values. The output gives F₁ = (−0.20453967, −0.10513009, −0.05293777) hartree/bohr and E = −29.3141943 hartree for η from 0.15 to 0.60 bohr⁻¹, with spreads of 7×10⁻¹⁶ hartree/bohr and 4×10⁻¹⁴ hartree. It also shows the Madelung constant 1.762675 and truncation errors ranging from 4.4×10⁻⁹ to 1.2×10⁻² hartree/bohr.

## Check in Python

```python
# Ewald force on point ions Z_i at tau_i in a periodic cell (volume Omega, lattice
# vectors L, reciprocal vectors G) with a uniform neutralizing background; Hartree units.
# Result under test, for any splitting parameter eta, with r = tau_i - tau_j - L:
#  F_i = Z_i sum_j Z_j sum'_L [erfc(eta r)/r^2 + 2 eta/sqrt(pi) exp(-eta^2 r^2)/r] rhat
#      + 4 pi Z_i/Omega sum_{G!=0} G exp(-G^2/4eta^2)/G^2 sum_j Z_j sin(G.(tau_i-tau_j))
# psi = periodic zero-average potential of a unit lattice plus background, xi = lim(psi-1/r).
# Independent roads: bare Coulomb block sums with a uniformly charged cube (face
# quadrature), finite differences, radial quadrature, symbolic algebra.
import numpy as np
import sympy as sp
from scipy.special import erfc, erf, eval_legendre
from scipy.integrate import quad
from scipy.constants import physical_constants as pc

pi = np.pi
FORCE_EV_A = pc['Hartree energy in eV'][0] / (pc['Bohr radius'][0] * 1e10)

def grid(ranges):
    m = np.meshgrid(*ranges, indexing='ij')
    return np.stack([x.ravel() for x in m], axis=1).astype(float)

def lattices(cell, rc, gc):
    rec = 2 * pi * np.linalg.inv(cell).T
    nr = np.ceil(rc * np.linalg.norm(rec, axis=1) / (2 * pi)).astype(int) + 1
    ng = np.ceil(gc * np.linalg.norm(cell, axis=1) / (2 * pi)).astype(int)
    L = grid([np.arange(-n, n + 1) for n in nr]) @ cell
    G = grid([np.arange(-n, n + 1) for n in ng]) @ rec
    return L, G

def ewald(cell, tau, Z, eta, rc=None, gc=None):
    rc = 6.5 / eta if rc is None else rc
    gc = 13.0 * eta if gc is None else gc
    vol = abs(np.linalg.det(cell))
    L, G = lattices(cell, rc, gc)
    g2 = (G**2).sum(1)
    keep = (g2 > 1e-12) & (g2 < gc**2)
    G, g2 = G[keep], g2[keep]
    w = np.exp(-g2 / (4 * eta**2)) / g2
    FR, FG, ER = np.zeros(tau.shape), np.zeros(tau.shape), 0.0
    for i in range(len(Z)):
        for j in range(len(Z)):
            d = tau[i] - tau[j] - L
            r = np.linalg.norm(d, axis=1)
            m = (r > 1e-10) & (r < rc)
            d, r = d[m], r[m]
            ER += 0.5 * Z[i] * Z[j] * (erfc(eta * r) / r).sum()
            mag = erfc(eta * r) / r**2 + 2 * eta / np.sqrt(pi) * np.exp(-(eta * r)**2) / r
            FR[i] += Z[i] * Z[j] * (mag / r) @ d
            FG[i] += 4 * pi * Z[i] * Z[j] / vol * (w * np.sin(G @ (tau[i] - tau[j]))) @ G
    S = np.exp(1j * G @ tau.T) @ Z
    E = np.array([ER, 2 * pi / vol * (w * abs(S)**2).sum(), -eta / np.sqrt(pi) * (Z**2).sum(),
                  -pi * Z.sum()**2 / (2 * vol * eta**2)])
    return E, FR, FG

def force(*args, **kw):
    _, fr, fg = ewald(*args, **kw)
    return fr + fg

def deriv(fun, tau, i, k, h=1e-3):
    def at(s):
        t = tau.copy(); t[i, k] += s * h
        return fun(t)
    return (8 * (at(1) - at(-1)) - (at(2) - at(-2))) / (12 * h)

def vec(v, n=8):
    return ' '.join(f'{x:.{n}f}' for x in v)

# ---- symbolic and quadrature checks of the splitting
rs, es = sp.symbols('r eta', positive=True)
radial = sp.erfc(es * rs) / rs**2 + 2 * es / sp.sqrt(sp.pi) * sp.exp(-es**2 * rs**2) / rs
assert sp.simplify(-sp.diff(sp.erfc(es * rs) / rs, rs) - radial) == 0
assert sp.simplify(sp.diff(radial, es) + 4 * es**2 * rs * sp.exp(-es**2 * rs**2) / sp.sqrt(sp.pi)) == 0
assert sp.simplify(sp.limit(sp.erf(es * rs) / rs, rs, 0) - 2 * es / sp.sqrt(sp.pi)) == 0
e0 = 0.37
gauss = lambda s: e0**3 / pi**1.5 * np.exp(-(e0 * s)**2)
for r0 in (0.5, 2.0, 6.0):
    pot = quad(lambda s: 4*pi*s*s*gauss(s), 0, r0)[0] / r0 + quad(lambda s: 4*pi*s*gauss(s), r0, 30)[0]
    assert abs(pot - erf(e0 * r0) / r0) < 1e-9
for g in (0.3, 0.9, 2.0):
    ft = 4 * pi / g * quad(lambda s: erfc(e0 * s) * np.sin(g * s), 0, 25, limit=200)[0]
    assert abs(ft - 4 * pi / g**2 * (1 - np.exp(-g * g / (4 * e0**2)))) < 1e-7
assert abs(4 * pi * quad(lambda s: s * erfc(e0 * s), 0, 25)[0] - pi / e0**2) < 1e-7

# ---- charged triclinic cell with three ions
tri = np.array([[7.0, 0.5, 0.3], [1.0, 6.5, -0.4], [0.6, 1.2, 8.0]])
vtri = abs(np.linalg.det(tri))
ttri = np.array([[0.05, 0.10, 0.15], [0.40, 0.55, 0.30], [0.80, 0.35, 0.70]]) @ tri
ztri = np.array([3.0, -1.0, 2.0])
Ft = force(tri, ttri, ztri, 0.3)
fd = np.array([[-deriv(lambda t: ewald(tri, t, ztri, 0.45)[0].sum(), ttri, i, k)
                for k in range(3)] for i in range(3)])
assert abs(Ft - fd).max() < 1e-8
for eta in (0.15, 0.5):
    assert abs(force(tri, ttri, ztri, eta) - Ft).max() < 1e-11
    assert abs(ewald(tri, ttri, ztri, eta)[0].sum() - ewald(tri, ttri, ztri, 0.3)[0].sum()) < 1e-11
assert abs(Ft.sum(0)).max() < 1e-12
assert abs(force(tri, ttri[:1], ztri[:1], 0.2)).max() < 1e-12
for i in range(3):
    div = sum(deriv(lambda t: force(tri, t, ztri, 0.3)[i, k], ttri, i, k) for k in range(3))
    assert abs(div + 4 * pi * ztri[i] * (ztri.sum() - ztri[i]) / vtri) < 1e-8
Lt, Gt = lattices(tri, 40.0, 3.0)
p = ttri[1] - ttri[0]
lhs = np.exp(-0.2**2 * ((p - Lt)**2).sum(1)).sum()
rhs = pi**1.5 / (vtri * 0.2**3) * (np.exp(-(Gt**2).sum(1) / (4 * 0.2**2)) * np.cos(Gt @ p)).sum()
assert abs(lhs - rhs) < 1e-11

# ---- displaced CsCl-structure cell
a = 8.0; cell = a * np.eye(3); vol = a**3
u = np.array([0.4, 0.2, 0.1]); centre = np.full(3, a / 2)
tau = np.array([centre + u, np.zeros(3)]); tau0 = np.array([centre, np.zeros(3)])
Z = np.array([9.0, 7.0]); Zn = np.array([1.0, -1.0]); ZZ = Z[0] * Z[1]
eta_b = np.sqrt(pi) / a
print(f'a = {a:.1f} bohr, Omega = {vol:.1f} bohr^3, Z1 = {Z[0]:.0f}, Z2 = {Z[1]:.0f}, Q = {Z.sum():.0f}')
print('u (bohr) =', vec(u, 1), '; tau1 - tau2 (bohr) =', vec(tau[0] - tau[1], 1))
print(f'sqrt(pi)/a = {eta_b:.6f} 1/bohr, 2pi/a = {2*pi/a:.6f} 1/bohr')
print(f'1 hartree/bohr = {FORCE_EV_A:.5f} eV/angstrom')
etas = [0.15, eta_b, 0.30, 0.45, 0.60]
runs = [ewald(cell, tau, Z, e) for e in etas]
print('eta(1/bohr)  F1x real, F1x recip, F1x total (hartree/bohr)')
for e, (E, fr, fg) in zip(etas, runs):
    print(f'{e:.6f}', vec([fr[0, 0], fg[0, 0], fr[0, 0] + fg[0, 0]], 10))
print('eta(1/bohr)  E real, recip, self, background, total (hartree)')
for e, (E, fr, fg) in zip(etas, runs):
    print(f'{e:.6f}', vec(list(E) + [E.sum()], 7))
Fall = np.array([fr + fg for _, fr, fg in runs]); Eall = np.array([E for E, _, _ in runs])
spreadF = np.ptp(Fall, axis=0).max(); spreadE = np.ptp(Eall.sum(1))
assert spreadF < 1e-11 and spreadE < 1e-10
assert np.ptp([fr[0, 0] for _, fr, _ in runs]) > 0.05
assert np.ptp(Eall[:, :3].sum(1)) > 1.0
F1, Etot = Fall[1, 0], Eall[1].sum()
print(f'spread over eta: force {spreadF:.1e} hartree/bohr, energy {spreadE:.1e} hartree')
print(f'energy spread without background term = {np.ptp(Eall[:, :3].sum(1)):.4f} hartree')
print('F1 (hartree/bohr) =', vec(F1))
print('F1 (eV/angstrom) =', vec(F1 * FORCE_EV_A, 5))
print('F2 (hartree/bohr) =', vec(Fall[1, 1]))
_, fr1, fg1 = ewald(cell, tau, Z, eta_b, rc=0.95 * a, gc=1.1 * 2 * pi / a)
print('at eta = sqrt(pi)/a, forces on ion 1 in hartree/bohr:')
print(' real, all =', vec(runs[1][1][0]), '; 8 nearest =', vec(fr1[0]))
print(' recip, all =', vec(runs[1][2][0]), '; 6 shortest G =', vec(fg1[0]))
print(f' Gaussian factor of shortest G = {np.exp(-(2*pi/a)**2/(4*eta_b**2)):.8f}')
fdc = np.array([-deriv(lambda t: ewald(cell, t, Z, 0.3)[0].sum(), tau, 0, k) for k in range(3)])
assert abs(fdc - F1).max() < 1e-8
print('F1 finite difference (hartree/bohr) =', vec(fdc))

# eta derivative of each part against the Gaussian lattice sum (step error ~1e-7)
h = 1e-4
up, dn = ewald(cell, tau, Z, 0.3 + h), ewald(cell, tau, Z, 0.3 - h)
d = tau[0] - tau[1] - lattices(cell, 25.0, 1.0)[0]
gsum = -ZZ * 4 * 0.3**2 / np.sqrt(pi) * np.exp(-0.3**2 * (d**2).sum(1)) @ d
dR, dG = (up[1][0] - dn[1][0]) / (2 * h), (up[2][0] - dn[2][0]) / (2 * h)
assert abs(dR - gsum).max() < 2e-6 and abs(dG + gsum).max() < 2e-6
print(f'eta = 0.3: dF1x/deta real {dR[0]:.6f}, recip {dG[0]:.6f}, Gaussian sum {gsum[0]:.6f} hartree')

# ---- bare Coulomb block sums
xg, wg = np.polynomial.legendre.leggauss(48)
def cube_integrals(pt, H):
    A, B = np.meshgrid(H * xg, H * xg, indexing='ij')
    W = np.outer(wg, wg) * H * H
    V, F = 0.0, np.zeros(3)
    for k in range(3):
        o1, o2 = [m for m in range(3) if m != k]
        for s in (1.0, -1.0):
            dist = np.sqrt((s * H - pt[k])**2 + (A - pt[o1])**2 + (B - pt[o2])**2)
            V += 0.5 * (H - s * pt[k]) * (W / dist).sum()
            F[k] += s * (W / dist).sum()
    return V, F

def block(N, site_centred):
    ax = np.arange(-N, N + 1) if site_centred else np.arange(-N, N) + 0.5
    return a * grid([ax] * 3), a * (N + 0.5 if site_centred else N)

def bare(pt, pts):
    dd = pt - pts
    r = np.linalg.norm(dd, axis=1); m = r > 1e-10
    return (1 / r[m]).sum(), (1 / r[m]**3) @ dd[m]

def extrapolate(fun, site_centred):
    xs, vals = [], []
    for N in (6, 10, 16, 24):
        pts, H = block(N, site_centred)
        xs.append((6 * a / H)**2); vals.append(fun(pts, H))
    return np.linalg.solve(np.vander(xs, increasing=True), np.array(vals))[0]

shift = pi / (6 * a)
def psi_direct(pt, site_centred):
    return extrapolate(lambda pts, H: bare(pt, pts)[0] - cube_integrals(pt, H)[0] / vol,
                       site_centred) - shift

pts, H = block(16, False)
Fdir = ZZ * (bare(u, pts)[1] - cube_integrals(u, H)[1] / vol)
assert abs(Fdir - F1).max() < 1e-8
print('F1 direct 32^3 block + cube (hartree/bohr) =', vec(Fdir))
xi, psi_d, psi_c = psi_direct(np.zeros(3), True), psi_direct(u, False), psi_direct(np.zeros(3), False)
Edir = 0.5 * (Z**2).sum() * xi + ZZ * psi_d
assert abs(Edir - Etot) < 1e-6
print(f'shift pi/(6a) = {shift:.8f}, xi = {xi:.8f}, psi(tau1-tau2) = {psi_d:.8f} hartree')
print(f'xi*a = {xi*a:.6f}, E direct = {Edir:.7f} hartree')
E0 = ewald(cell, tau0, Z, 0.3)[0].sum()
print(f'E undisplaced = {E0:.7f}, E - E0 = {Etot-E0:.7f} hartree')

# ---- harmonic and cubic terms
kh = 4 * pi * ZZ / (3 * vol)
def p4sum(pts, H):
    r = np.linalg.norm(pts, axis=1)
    return (eval_legendre(4, pts[:, 2] / r) / r**5).sum()
c4 = 2.5 * extrapolate(p4sum, False)
gradK4 = lambda v: 4 * v**3 - 2.4 * v * (v @ v)
hess = np.array([[deriv(lambda t: force(cell, t, Z, 0.3)[0, m], tau0, 0, k) for k in range(3)]
                 for m in range(3)])
assert abs(hess + kh * np.eye(3)).max() < 1e-8
us = u / 20
res = force(cell, np.array([centre + us, np.zeros(3)]), Z, 0.3)[0] + kh * us
assert abs(res / (-ZZ * c4 * gradK4(us)) - 1).max() < 5e-3
Fcub = -kh * u - ZZ * c4 * gradK4(u)
assert abs(Fcub - F1).max() < 0.3 * abs(-kh * u - F1).max()
print(f'k = 4 pi Z1 Z2/(3 Omega) = {kh:.8f}, -dF1x/dux at u=0 = {-hess[0,0]:.8f} hartree/bohr^2')
print(f'k u^2/2 = {0.5*kh*(u@u):.7f} hartree')
print(f'c4 = {c4:.6e} 1/bohr^5, c4*a^5 = {c4*a**5:.6f}')
print('grad K4(u) (bohr^3) =', vec(gradK4(u), 4))
print('F1 harmonic (hartree/bohr) =', vec(-kh * u))
print('F1 harmonic + cubic (hartree/bohr) =', vec(Fcub))
divc = sum(deriv(lambda t: force(cell, t, Z, 0.3)[0, k], tau, 0, k) for k in range(3))
assert abs(divc + 3 * kh) < 1e-8
print(f'div F1 at u = {divc:.8f}, -4 pi Z1 Z2/Omega = {-3*kh:.8f} hartree/bohr^2')

# ---- neutral cell with charges +1, -1
Fn = force(cell, tau, Zn, 0.25)[0]
assert abs(Fn + Fdir / ZZ).max() < 1e-10 and Fn @ u > 0 > F1 @ u
rnn = np.sqrt(3) * a / 2
En = ewald(cell, tau0, Zn, 0.25)[0].sum()
assert abs(En - (xi - psi_c)) < 1e-8
print('charges +1,-1: F1 (hartree/bohr) =', vec(Fn))
print(f' undisplaced E = {En:.8f} hartree, r_nn = {rnn:.6f} bohr, Madelung = {-En*rnn:.6f}')
M = Zn @ tau
Fclu = extrapolate(lambda pts, H: Zn[0] * (Zn[0] * bare(np.zeros(3), pts)[1]
                                           + Zn[1] * bare(tau[0] - tau[1], pts)[1]), True)
dep = -4 * pi / (3 * vol) * Zn[0] * M
assert abs(Fclu - (Fn + dep)).max() < 1e-8
print(' M (e bohr) =', vec(M, 1), '; dipole term (hartree/bohr) =', vec(dep))
print(' bare cube-cluster F1 (hartree/bohr) =', vec(Fclu))

# ---- fixed cutoffs
rc, gc = 2.5 * a, 2.5 * 2 * pi / a
assert abs(np.sqrt(gc / (2 * rc)) - eta_b) < 1e-12
print(f'fixed Rc = {rc:.1f} bohr, Gc = {gc:.5f} 1/bohr')
errs = []
for e in (0.10, 0.15, eta_b, 0.35, 0.50):
    errs.append(abs(force(cell, tau, Z, e, rc=rc, gc=gc)[0] - F1).max())
    print(f' eta {e:.4f}: error {errs[-1]:.1e} hartree/bohr, exp(-eta^2Rc^2) {np.exp(-(e*rc)**2):.1e},'
          f' exp(-Gc^2/4eta^2) {np.exp(-gc**2/(4*e*e)):.1e}')
assert errs[0] > errs[1] > errs[2] < errs[3] < errs[4] and errs[2] < 1e-6
print('triclinic test: F1 (hartree/bohr) =', vec(Ft[0]), f'; max FD deviation {abs(Ft-fd).max():.1e}')
print('no test failed')
```

It prints:

```
a = 8.0 bohr, Omega = 512.0 bohr^3, Z1 = 9, Z2 = 7, Q = 16
u (bohr) = 0.4 0.2 0.1 ; tau1 - tau2 (bohr) = 4.4 4.2 4.1
sqrt(pi)/a = 0.221557 1/bohr, 2pi/a = 0.785398 1/bohr
1 hartree/bohr = 51.42207 eV/angstrom
eta(1/bohr)  F1x real, F1x recip, F1x total (hartree/bohr)
0.150000 -0.2032582644 -0.0012814025 -0.2045396668
0.221557 -0.1563428582 -0.0481968087 -0.2045396668
0.300000 -0.0548285516 -0.1497111153 -0.2045396668
0.450000 -0.0009120013 -0.2036276656 -0.2045396668
0.600000 -0.0000014431 -0.2045382237 -0.2045396668
eta(1/bohr)  E real, recip, self, background, total (hartree)
0.150000 16.5932100 0.0008776 -11.0016969 -34.9065850 -29.3141943
0.221557 2.8452890 0.0905167 -16.2500000 -16.0000000 -29.3141943
0.300000 0.2873465 1.1284992 -22.0033938 -8.7266463 -29.3141943
0.450000 0.0010054 7.5684004 -33.0050906 -3.8785094 -29.3141943
0.600000 0.0000006 16.8742541 -44.0067875 -2.1816616 -29.3141943
spread over eta: force 7.0e-16 hartree/bohr, energy 3.6e-14 hartree
energy spread without background term = 32.7249 hartree
F1 (hartree/bohr) = -0.20453967 -0.10513009 -0.05293777
F1 (eV/angstrom) = -10.51785 -5.40601 -2.72217
F2 (hartree/bohr) = 0.20453967 0.10513009 0.05293777
at eta = sqrt(pi)/a, forces on ion 1 in hartree/bohr:
 real, all = -0.15634286 -0.08069166 -0.04067575 ; 8 nearest = -0.15543657 -0.08024347 -0.04045227
 recip, all = -0.04819681 -0.02443843 -0.01226202 ; 6 shortest G = -0.05258073 -0.02661808 -0.01335019
 Gaussian factor of shortest G = 0.04321392
F1 finite difference (hartree/bohr) = -0.20453967 -0.10513009 -0.05293777
eta = 0.3: dF1x/deta real 1.016925, recip -1.016925, Gaussian sum 1.016925 hartree
F1 direct 32^3 block + cube (hartree/bohr) = -0.20453967 -0.10513009 -0.05293777
shift pi/(6a) = 0.06544985, xi = -0.35466218, psi(tau1-tau2) = -0.09938337 hartree
xi*a = -2.837297, E direct = -29.3141943 hartree
E undisplaced = -29.3682878, E - E0 = 0.0540935 hartree
k = 4 pi Z1 Z2/(3 Omega) = 0.51541754, -dF1x/dux at u=0 = 0.51541754 hartree/bohr^2
k u^2/2 = 0.0541188 hartree
c4 = -4.741430e-04 1/bohr^5, c4*a^5 = -15.536718
grad K4(u) (bohr^3) = 0.0544 -0.0688 -0.0464
F1 harmonic (hartree/bohr) = -0.20616702 -0.10308351 -0.05154175
F1 harmonic + cubic (hartree/bohr) = -0.20454204 -0.10513863 -0.05292777
div F1 at u = -1.54625263, -4 pi Z1 Z2/Omega = -1.54625263 hartree/bohr^2
charges +1,-1: F1 (hartree/bohr) = 0.00324666 0.00166873 0.00084028
 undisplaced E = -0.25442019 hartree, r_nn = 6.928203 bohr, Madelung = 1.762675
 M (e bohr) = 4.4 4.2 4.1 ; dipole term (hartree/bohr) = -0.03599742 -0.03436117 -0.03354305
 bare cube-cluster F1 (hartree/bohr) = -0.03275075 -0.03269244 -0.03270276
fixed Rc = 20.0 bohr, Gc = 1.96350 1/bohr
 eta 0.1000: error 1.2e-02 hartree/bohr, exp(-eta^2Rc^2) 1.8e-02, exp(-Gc^2/4eta^2) 1.4e-42
 eta 0.1500: error 1.4e-04 hartree/bohr, exp(-eta^2Rc^2) 1.2e-04, exp(-Gc^2/4eta^2) 2.5e-19
 eta 0.2216: error 4.4e-09 hartree/bohr, exp(-eta^2Rc^2) 3.0e-09, exp(-Gc^2/4eta^2) 3.0e-09
 eta 0.3500: error 3.9e-05 hartree/bohr, exp(-eta^2Rc^2) 5.2e-22, exp(-Gc^2/4eta^2) 3.8e-04
 eta 0.5000: error 3.4e-04 hartree/bohr, exp(-eta^2Rc^2) 3.7e-44, exp(-Gc^2/4eta^2) 2.1e-02
triclinic test: F1 (hartree/bohr) = 0.13699690 -0.08257284 0.15783752 ; max FD deviation 3.7e-13
no test failed
```
